# Logarithmic electron capture by a charged dislocation with thermally assisted tunnelling: a numerical check

```python
# Result under test: electrons captured by a charged dislocation in an n-type
# semiconductor fill it logarithmically, n(t) = S*ln(1 + nu*P*t/S), because
# thermally assisted tunnelling makes the effective barrier linear in n.
#   n      captured electrons per length (1/nm);  N_T  trap sites per length
#   A      e^2 n/(2 pi eps) (eV);  alpha = A/kT;  R  depletion radius (nm)
#   B      ln(sqrt(4 pi) kT/(hbar omega_p)) + 1/2;  S = kT*n/(A*B)
#   g      electron density at the core over bulk density
#          = sqrt(2 pi alpha) * exp(-B*alpha)
#   nu     capture rate of a free site at bulk density; P = (N_T-n)sqrt(2 pi alpha)
# Energies in eV, lengths in nm, times in s unless a label says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded

# ---- inputs (rough typical values for n-type GaN) ----
T_room, T_hot = 300.0, 425.0
donors = 1e17 * 1e-21            # 1/nm^3
eps_r, mass, mass_alt = 9.0, 0.20, 0.22
site_spacing = 0.52              # nm
sigma_cm2 = 1e-16
trap_depth = 2.0                 # eV below the barrier top midway between charges
disloc_cm2 = 1e9
N_T = 1 / site_spacing

kB = sc.k / sc.e
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9    # e^2/(4 pi eps), eV nm
h2m = sc.hbar**2 / sc.m_e / sc.e * 1e18                  # hbar^2/m_e, eV nm^2


def depletion_radius(n, N_d=donors):
    return np.sqrt(n / (np.pi * N_d))


def plasmon(N_d=donors, m=mass):
    return np.sqrt(4 * np.pi * coul * N_d * h2m / m)


def barrier_factor(T=T_room, N_d=donors, m=mass):
    return np.log(np.sqrt(4 * np.pi) * kB * T / plasmon(N_d, m)) + 0.5


def log_slope(T=T_room, N_d=donors, m=mass):
    return kB * T / (2 * coul * barrier_factor(T, N_d, m))


def log_core_density(n, T=T_room, N_d=donors, m=mass):
    """ln g by diagonalizing the radial Schroedinger equation (s waves)."""
    alpha = 2 * coul * n / (kB * T)
    unit = np.sqrt(h2m / (m * kB * T))
    X = depletion_radius(n, N_d) / unit
    box, h = min(X + 4.0, 14.0), 0.005
    x = (np.arange(int(box / h)) + 0.5) * h
    V = np.zeros_like(x)
    inside = x < X
    V[inside] = alpha * (np.log(X / x[inside]) - 0.5 + x[inside]**2 / (2 * X**2))
    off = -0.5 * (x[:-1] + h / 2) / (h**2 * np.sqrt(x[:-1] * x[1:]))
    E, vec = eigh_tridiagonal(1 / h**2 + V, off, select='v', select_range=(-1.0, 80.0))
    return np.log(2 * np.sum(np.exp(-E) * vec[0]**2) / h**2)


# ---- core density: diagonalization against the closed form ----
assert abs(log_core_density(0.0)) < 0.01      # free electrons: ratio one
kT = kB * T_room
B, S = barrier_factor(), log_slope()
nodes = np.linspace(0.05, 1.0, 15)
ln_g_num = np.array([log_core_density(n) for n in nodes])
alpha_nodes = 2 * coul * nodes / kT
ln_g_formula = 0.5 * np.log(2 * np.pi * alpha_nodes) - B * alpha_nodes
valid = alpha_nodes > 1.5
density_error = np.max(np.abs(ln_g_num - ln_g_formula)[valid])
assert density_error < 0.6     # prefactor only: leading-order WKB at the axis

slope_errors = []
for T, N_d in ((T_room, donors), (T_hot, donors), (T_room, donors / 10)):
    n1, n2 = 0.4, 0.8
    drop = log_core_density(n1, T, N_d) - log_core_density(n2, T, N_d)
    inverse_S = (drop + 0.5 * np.log(n2 / n1)) / (n2 - n1)
    slope_errors.append(inverse_S * log_slope(T, N_d) - 1)
assert max(abs(e) for e in slope_errors) < 0.05

# ---- filling in time, from the numerical core density ----
speed_cm = np.sqrt(8 * sc.k * T_room / (np.pi * mass * sc.m_e)) * 100
nu = sigma_cm2 * speed_cm * donors * 1e21
n_fine = np.linspace(0, 1.0, 20001)


def filling_curve(ln_g):
    t = cumulative_trapezoid(np.exp(-ln_g) / (nu * (N_T - n_fine)), n_fine, initial=0)
    return lambda time: np.interp(np.log(time), np.log(t[1:]), n_fine[1:]), t


spline = CubicSpline(np.r_[0.0, nodes], np.r_[0.0, ln_g_num])
n_num, t_num = filling_curve(spline(n_fine))
times = np.array([1e-6, 1e-3, 1.0])
t_ref = times[1]


def slow_factor(n):
    return (N_T - n) * np.sqrt(2 * np.pi * 2 * coul * n / kT)


n_ref = 0.5
for _ in range(100):
    n_ref = S * np.log1p(nu * slow_factor(n_ref) * t_ref / S)
P_ref = slow_factor(n_ref)
n_law = S * np.log1p(nu * P_ref * times / S)
n_full = n_num(times)
assert np.max(np.abs(n_law - n_full)) < 0.02
decade_law = S * np.log(10)
decade_early, decade_late = np.diff(n_full) / 3
assert abs(decade_early / decade_law - 1) < 0.07
assert abs(decade_late / decade_law - 1) < 0.07

# ---- control: same filling range with the barrier frozen ----
_, t_frozen = filling_curve(np.full_like(n_fine, float(spline(n_full[1]))))


def decades(t):
    ta, tb = np.interp([n_full[0], n_full[2]], n_fine, t)
    return np.log10(tb / ta)


assert decades(t_frozen) < 1 < 5 < decades(t_num)

# ---- barrier top between equally spaced charges ----
def saddle(n):
    const = np.log(2 * np.exp(np.euler_gamma) / np.sqrt(np.pi)) - 0.5
    return 2 * coul * n * (1.5 * np.log(n / donors**(1 / 3)) + const)


n_end = n_law[2]
R_end, A_end = depletion_radius(n_end), 2 * coul * n_end
alpha_end = A_end / kT
count = 20000
half_length = count / n_end
row = np.sum(2 * n_end / (np.arange(count) + 0.5))
cylinder = quad(lambda r: 4 * np.pi * donors * r * np.arcsinh(half_length / r), 0, R_end)[0]
assert abs(coul * (row - cylinder) / saddle(n_end) - 1) < 1e-3
top = np.zeros_like(n_fine)
top[1:] = np.maximum(saddle(n_fine[1:]), 0)
n_top, _ = filling_curve(-top / kT)
n_top_values = n_top(times)
assert n_top_values[2] < 0.9 * n_full[2]      # tunnelling matters


# ---- tunnelling exponent by minimization, smooth line or discrete charges ----
def potential(rho, n, offset):
    R = depletion_radius(n)
    V = 2 * coul * n * (np.log(R / rho) - 0.5 + rho**2 / (2 * R**2))
    if offset is not None:     # offset from gap centre, in units of the gap
        K = 100
        extra = -2 * n * np.arcsinh(K / n / rho)
        for k in range(K):
            for shift in (offset, -offset):
                extra = extra + 1 / np.sqrt(((k + 0.5 + shift) / n)**2 + rho**2)
        V = V + coul * extra
    return V


def exponent(n, offset=None):
    turn = np.linspace(0.3, 12, 235)[:, None]
    s = (np.arange(300) + 0.5)[None, :] / 300
    E = potential(turn, n, offset)
    gap = np.maximum(potential(turn * (1 - s**2), n, offset) - E, 0)
    integral = np.sum(np.sqrt(gap) * 2 * turn * s, axis=1) / 300
    total = E[:, 0] / kT + 2 * np.sqrt(2 * mass / h2m) * integral
    best = np.argmin(total)
    return total[best], turn[best, 0]


F_smooth, turn_best = exponent(n_end)
rho_t = alpha_end * np.sqrt(h2m / (2 * np.pi * mass * A_end))
assert abs(F_smooth / (B * alpha_end) - 1) < 0.02
assert abs(turn_best / rho_t - 1) < 0.1
shift_centre = exponent(n_end, 0.0)[0] - F_smooth
shift_quarter = exponent(n_end, 0.25)[0] - F_smooth


# ---- thermal edge of the depletion cylinder: Poisson-Boltzmann equation ----
debye = np.sqrt(kT / (4 * np.pi * coul * donors))


def edge_shift(n):
    alpha, R = 2 * coul * n / kT, depletion_radius(n)
    s = np.linspace(np.log(0.05), np.log(R + 12 * debye), 1500)
    r, ds = np.exp(s), s[1] - s[0]
    depleted = alpha * (np.log(R / r) - 0.5 + r**2 / (2 * R**2))
    u = np.where(r < R, depleted, 0.0)
    w = (r / debye)**2 * ds**2
    for _ in range(300):
        res = np.zeros_like(u)
        res[1:-1] = u[2:] - 2 * u[1:-1] + u[:-2] - w[1:-1] * (1 - np.exp(-u[1:-1]))
        res[0], res[-1] = u[1] - u[0] + alpha * ds, u[-1]
        band = np.zeros((3, u.size))
        band[0, 1:], band[2, :-1] = 1.0, 1.0
        band[1] = -2 - w * np.exp(-u)
        band[1, 0], band[1, -1], band[2, -2] = -1.0, 1.0, 0.0
        step = np.clip(solve_banded((1, 1), band, -res), -1, 1)
        u = u + step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise AssertionError("Poisson-Boltzmann iteration did not converge")
    return u[0] - depleted[0]


edge_ref, edge_end = edge_shift(n_ref), edge_shift(n_end)
assert 0.3 < edge_end < 2.5
edge_slope = (edge_end - edge_ref) / (n_end - n_ref) * S

# ---- remaining neglected effects ----
N_c = 2 * (mass * sc.m_e * sc.k * T_room / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
fermi_gap = kT * np.log(N_c / donors)
log_emission = (np.log(n_end / (N_T - n_end))
                + (saddle(n_end) - trap_depth + fermi_gap) / kT) / np.log(10)
assert log_emission < -3
loss = disloc_cm2 * 1e-14 / donors
half_distance = 1 / np.sqrt(np.pi * disloc_cm2 * 1e-14)

print(f"donor density {donors*1e21:.2e} cm^-3, permittivity {eps_r}, mass {mass}")
print(f"site spacing {site_spacing} nm, site density N_T {N_T:.3f} /nm")
print(f"capture cross-section {sigma_cm2:.1e} cm^2, trap depth {trap_depth} eV")
print(f"dislocation density {disloc_cm2:.1e} cm^-2, temperature {T_room:.0f} K")
print(f"thermal energy kT {kT:.5f} eV, e^2/(2 pi eps) {2*coul:.4f} eV nm")
print(f"plasmon energy {plasmon()*1e3:.3f} meV")
print(f"ratio R/rho_t {np.exp(B-0.5):.3f}, barrier factor B {B:.4f}")
print(f"mean thermal speed {speed_cm:.3e} cm/s, bare capture rate nu {nu:.3e} /s")
print(f"log slope S {S:.5f} /nm per e-fold, {decade_law:.5f} /nm per decade")
print(f"reference filling at 1 ms {n_ref:.4f} /nm, slow factor P {P_ref:.3f} /nm")
print(f"onset time S/(nu P) {S/(nu*P_ref):.3e} s")
for t, a, b, c in zip(times, n_law, n_full, n_top_values):
    print(f"t={t:.0e} s: n law {a:.4f}, numerical {b:.4f}, no tunnelling {c:.4f} /nm")
print(f"numerical slope 1 us to 1 ms {decade_early:.5f} /nm per decade")
print(f"numerical slope 1 ms to 1 s {decade_late:.5f} /nm per decade")
print(f"largest error of ln g (alpha > 1.5) {density_error:.3f}")
print("relative error of 1/S (300 K; 425 K; donors/10): "
      + ", ".join(f"{e:.4f}" for e in slope_errors))
print(f"decades for same filling: growing barrier {decades(t_num):.2f}, "
      f"frozen {decades(t_frozen):.2f}")
print(f"at 1 s: filled fraction {n_end/N_T:.3f}, A {A_end:.4f} eV, alpha {alpha_end:.3f}")
print(f"at 1 s: depletion radius {R_end:.2f} nm, turning radius rho_t {rho_t:.3f} nm")
print(f"at 1 s: barrier top {saddle(n_end):.4f} eV, effective barrier {B*A_end:.4f} eV")
print(f"at 1 s: dominant electron energy {A_end*(B-1):.4f} eV")
print(f"carrier loss at 1 s {100*loss*n_end:.3f} %, per decade {100*loss*decade_law:.3f} %")
print("neglected effects, at the 1 s filling:")
print(f"discrete charges, exponent change: gap centre {shift_centre:.3f}, "
      f"quarter gap {shift_quarter:.3f}")
print(f"discrete charges, filling change without confinement energy: gap centre {-S*shift_centre:.4f}, "
      f"quarter gap {-S*shift_quarter:.4f} /nm")
print(f"one open site per gap: filling change {S*np.log(n_end/(N_T-n_end)):.4f} /nm")
print(f"Debye length {debye:.2f} nm, thermal edge raises barrier by {edge_end:.3f} kT")
print(f"thermal edge: filling change {-S*edge_end:.4f} /nm, "
      f"relative change of 1/S {edge_slope/1:.4f}")
print(f"log10 of emission over capture {log_emission:.1f}")
print(f"degeneracy: donors/N_c {donors/N_c:.4f}")
print(f"mass {mass_alt} instead of {mass}: S changes by "
      f"{100*(log_slope(m=mass_alt)/S-1):.2f} %")
print(f"radius of the circle holding one dislocation on average {half_distance:.1f} nm")
print(f"field at rho_t {10*A_end/rho_t*(1-(rho_t/R_end)**2):.3f} MV/cm")
print(f"slope at {T_hot:.0f} K {log_slope(T_hot)*np.log(10):.5f} /nm per decade")
print("finished without a failed check")
```

It prints:

```
donor density 1.00e+17 cm^-3, permittivity 9.0, mass 0.2
site spacing 0.52 nm, site density N_T 1.923 /nm
capture cross-section 1.0e-16 cm^2, trap depth 2.0 eV
dislocation density 1.0e+09 cm^-2, temperature 300 K
thermal energy kT 0.02585 eV, e^2/(2 pi eps) 0.3200 eV nm
plasmon energy 8.752 meV
ratio R/rho_t 10.471, barrier factor B 2.8486
mean thermal speed 2.406e+07 cm/s, bare capture rate nu 2.406e+08 /s
log slope S 0.02836 /nm per e-fold, 0.06530 /nm per decade
reference filling at 1 ms 0.5145 /nm, slow factor P 8.910 /nm
onset time S/(nu P) 1.323e-11 s
t=1e-06 s: n law 0.3186, numerical 0.3206, no tunnelling 0.2787 /nm
t=1e-03 s: n law 0.5145, numerical 0.5201, no tunnelling 0.3991 /nm
t=1e+00 s: n law 0.7104, numerical 0.7159, no tunnelling 0.5082 /nm
numerical slope 1 us to 1 ms 0.06652 /nm per decade
numerical slope 1 ms to 1 s 0.06526 /nm per decade
largest error of ln g (alpha > 1.5) 0.216
relative error of 1/S (300 K; 425 K; donors/10): 0.0034, 0.0008, 0.0019
decades for same filling: growing barrier 6.00, frozen 0.41
at 1 s: filled fraction 0.369, A 0.2273 eV, alpha 8.793
at 1 s: depletion radius 47.55 nm, turning radius rho_t 4.542 nm
at 1 s: barrier top 0.9753 eV, effective barrier 0.6476 eV
at 1 s: dominant electron energy 0.4202 eV
carrier loss at 1 s 7.104 %, per decade 0.653 %
neglected effects, at the 1 s filling:
discrete charges, exponent change: gap centre -0.304, quarter gap -0.134
discrete charges, filling change without confinement energy: gap centre 0.0086, quarter gap 0.0038 /nm
one open site per gap: filling change -0.0152 /nm
Debye length 11.34 nm, thermal edge raises barrier by 0.815 kT
thermal edge: filling change -0.0231 /nm, relative change of 1/S 0.0046
log10 of emission over capture -16.1
degeneracy: donors/N_c 0.0446
mass 0.22 instead of 0.2: S changes by -1.65 %
radius of the circle holding one dislocation on average 178.4 nm
field at rho_t 0.496 MV/cm
slope at 425 K 0.08243 /nm per decade
finished without a failed check
```
